\section*{Oxide smoothing of fine-grained work-function noise}

A metal gate whose work function varies from grain to grain lies on an oxide of thickness $t$. For grains much smaller than $t$, the variance of the local threshold voltage is
\begin{equation}
\langle w^2\rangle=\frac{3\zeta(3)}{4\pi}\left(\frac{\sigma_\Phi}{q}\right)^2\frac{A_g}{t^2},
\qquad \zeta(3)=\sum_{m=1}^{\infty}\frac1{m^3}.
\label{eq:result}
\end{equation}
Here $\sigma_\Phi$ is the standard deviation of the work function, $A_g$ the grain area, $q>0$ the elementary charge and $w$ the local threshold shift. Two derivations follow. At each prompt, write down your answer before reading on.

\subsection*{Common starting point}

Put the channel at $z=0$ and the gate at $z=t$, and let $\mathbf r$ be the position in the plane. The oxide is uniform and free of charge, so its potential $\phi$ obeys Laplace's equation. The channel surface is an equipotential. Write the work-function deviation in volts as $u(\mathbf r)=\delta\Phi(\mathbf r)/q$, with zero mean. A larger work function lowers the potential just outside the gate, so this potential deviates by $-u$.

Let $F=\partial\phi/\partial z$ at $z=0$. By linearity,
\begin{equation}
F(\mathbf r)=\frac{V_G-V_0-w(\mathbf r)}{t},\qquad
w(\mathbf r)=t\left.\frac{\partial\psi}{\partial z}\right|_{z=0},
\label{eq:field}
\end{equation}
where $V_G$ is the gate voltage, the constant $V_0$ contains the mean work function, and $\psi$ is the bounded solution of Laplace's equation with $\psi=0$ at $z=0$ and $\psi=u$ at $z=t$. Define the local threshold as the gate voltage at which $F(\mathbf r)$ reaches a fixed value $F_T$. Then
\begin{equation}
V_T(\mathbf r)=V_0+tF_T+w(\mathbf r),
\end{equation}
and $w$ is the threshold shift.

The noise is white:
\begin{equation}
\langle u(\mathbf r)u(\mathbf r')\rangle=S_0\,\delta(\mathbf r-\mathbf r'),\qquad
S_0=\left(\frac{\sigma_\Phi}{q}\right)^2A_g .
\label{eq:white}
\end{equation}

\subsection*{First derivation: Fourier modes}

\textbf{Predict.} The gate carries a ripple $u=e^{i\mathbf k\cdot\mathbf r}$. Which function of $z$ multiplies it inside the oxide?

Laplace's equation requires $f''=k^2f$, with $f(0)=0$ and $f(t)=1$. Hence
\begin{equation}
\psi=\frac{\sinh kz}{\sinh kt}\,e^{i\mathbf k\cdot\mathbf r},\qquad
w=\frac{kt}{\sinh kt}\,e^{i\mathbf k\cdot\mathbf r}.
\label{eq:weight}
\end{equation}
The weight tends to 1 as $k\to0$, which recovers the uniform gate.

With the convention
\begin{equation}
\langle u(\mathbf r)u(\mathbf r')\rangle=\int\frac{d^2k}{(2\pi)^2}\,S(\mathbf k)\,e^{i\mathbf k\cdot(\mathbf r-\mathbf r')},
\end{equation}
white noise has $S(\mathbf k)=S_0$.

\textbf{Predict.} Does the weight enter the variance once or twice?

It enters twice, once for each factor of $w$. With $d^2k=2\pi k\,dk$ and $x=kt$,
\begin{equation}
\langle w^2\rangle=S_0\int\frac{d^2k}{(2\pi)^2}\left(\frac{kt}{\sinh kt}\right)^2
=\frac{S_0}{2\pi t^2}\int_0^\infty\frac{x^3}{\sinh^2x}\,dx .
\label{eq:integral}
\end{equation}

To do the integral, expand for $x>0$:
\begin{equation}
\frac1{\sinh^2x}=\frac{4e^{-2x}}{(1-e^{-2x})^2}=4\sum_{m=1}^{\infty}m\,e^{-2mx}.
\end{equation}
All terms are positive, so the sum can be integrated term by term:
\begin{equation}
\int_0^\infty\frac{x^3}{\sinh^2x}\,dx
=4\sum_{m=1}^{\infty}m\,\frac{3!}{(2m)^4}
=\frac32\sum_{m=1}^{\infty}\frac1{m^3}
=\frac{3\zeta(3)}2 .
\label{eq:zeta}
\end{equation}
Substitution in (\ref{eq:integral}) gives (\ref{eq:result}).

\subsection*{Second derivation: images in real space}

This route uses no Fourier modes. Start with a half-space bounded by one plane. The potential at distance $s$ from the plane, due to a unit delta function of boundary potential, is the Poisson kernel
\begin{equation}
P_s(r)=\frac{s}{2\pi(r^2+s^2)^{3/2}} .
\end{equation}

\textbf{Predict.} Two planes with prescribed potentials now bound the oxide. Which distances must the images have, and with which signs?

Reflect alternately in the two planes. For a unit delta function on the gate the potential is
\begin{equation}
G(r,z)=\sum_{n=0}^{\infty}\left[P_{(2n+1)t-z}(r)-P_{(2n+1)t+z}(r)\right].
\label{eq:images}
\end{equation}
At $z=0$ each bracket vanishes. As $z\to t$, the second term of each bracket cancels the first term of the next, and the delta function $P_0$ remains. Both boundary conditions hold.

The threshold shift is therefore $w(\mathbf r)=\int K(|\mathbf r-\mathbf r'|)\,u(\mathbf r')\,d^2r'$, with
\begin{equation}
K=t\left.\frac{\partial G}{\partial z}\right|_{z=0}
=2t\sum_{n=0}^{\infty}f_{(2n+1)t},\qquad
f_s=-\frac{\partial P_s}{\partial s}=\frac{2s^2-r^2}{2\pi(r^2+s^2)^{5/2}} .
\label{eq:kernel}
\end{equation}
The delta function in (\ref{eq:white}) removes one of the two integrations in $\langle w^2\rangle$:
\begin{equation}
\langle w^2\rangle=S_0\int K^2\,d^2r .
\label{eq:ksquare}
\end{equation}

\textbf{Predict.} Squaring $K$ gives overlaps of $f_a$ with $f_b$. Can they be found without a radial integral?

Take $P_b$ as the boundary potential of a half-space. At distance $a$ the potential is the convolution $P_a*P_b$. But $P_{a+b}$ is also a bounded solution with the same boundary values, and the bounded solution is unique. So $P_a*P_b=P_{a+b}$. At the origin this reads
\begin{equation}
\int P_aP_b\,d^2r=P_{a+b}(0)=\frac1{2\pi(a+b)^2}.
\end{equation}
Differentiate once with respect to $a$ and once with respect to $b$; the two minus signs cancel:
\begin{equation}
\int f_af_b\,d^2r=\frac{3}{\pi(a+b)^4}.
\label{eq:overlap}
\end{equation}
For $a=b=s$ the square root of this integral is proportional to $s^{-2}$. These norms have a finite sum over the images, so the series for $K$ may be squared and integrated term by term.

Now set $a=(2n+1)t$ and $b=(2m+1)t$, so that $a+b=2(n+m+1)t$:
\begin{equation}
\int K^2\,d^2r=4t^2\sum_{n,m=0}^{\infty}\frac{3}{16\pi t^4(n+m+1)^4}.
\end{equation}

\textbf{Predict.} How many pairs $(n,m)$ share the value $j=n+m+1$?

There are $j$ of them, since $n$ runs from $0$ to $j-1$. Hence
\begin{equation}
\int K^2\,d^2r=\frac{3}{4\pi t^2}\sum_{j=1}^{\infty}\frac{j}{j^4}=\frac{3\zeta(3)}{4\pi t^2},
\end{equation}
and (\ref{eq:ksquare}) again gives (\ref{eq:result}).

\subsection*{From small grains to white noise}

Model a nearly amorphous TiAlC gate by square cells of side $\ell$, with $A_g=\ell^2$. The cells have independent work-function deviations of variance $\sigma_\Phi^2$, and the origin of the grid is uniformly random. Two points separated by $(x,y)$ share a cell with probability $(1-|x|/\ell)(1-|y|/\ell)$ when $|x|,|y|<\ell$, and with probability zero otherwise. The Fourier transform of the covariance is
\begin{equation}
S(\mathbf k)=S_0\left[\frac{\sin(k_x\ell/2)}{k_x\ell/2}\right]^2\left[\frac{\sin(k_y\ell/2)}{k_y\ell/2}\right]^2 .
\label{eq:tiles}
\end{equation}

\textbf{Predict.} Does white noise overestimate or underestimate the variance of this model?

It overestimates it, because $S(\mathbf k)\le S_0$. The inequality $(\sin v/v)^2\ge1-v^2/3$ bounds the error. Applied to both factors, each of which lies between 0 and 1, it gives $S(\mathbf k)\ge S_0(1-k^2\ell^2/12)$. The method of (\ref{eq:zeta}) also yields $\int_0^\infty x^5/\sinh^2x\,dx=15\zeta(5)/2$. If $\langle w^2\rangle_{\mathrm{cell}}$ is the variance with (\ref{eq:tiles}) and $\langle w^2\rangle$ is (\ref{eq:result}), then
\begin{equation}
1-\frac{5\zeta(5)}{12\zeta(3)}\frac{\ell^2}{t^2}\le\frac{\langle w^2\rangle_{\mathrm{cell}}}{\langle w^2\rangle}\le1 .
\label{eq:bound}
\end{equation}
The ratio tends to 1 as $\ell/t\to0$, which is the condition of small grains.

Take $\ell=0.5$ nm, an HfO$_2$ thickness $t=3$ nm and an assumed $\sigma_\Phi=100$ meV. Equation (\ref{eq:result}) gives a standard deviation of the local threshold of
\begin{equation}
\sqrt{\langle w^2\rangle}=8.93\ \mathrm{mV}.
\end{equation}
Numerical integration with (\ref{eq:tiles}) gives 8.884 mV. By (\ref{eq:bound}), the white-noise variance exceeds the cell-model variance by at most 1.0\% of the white-noise value. The permittivity cancels, so no value for it is needed.

\subsection*{What each route assumes}

Both routes assume flat, parallel boundaries of unlimited extent, a uniform isotropic oxide without charge, an equipotential channel, and a threshold set by the local field. Both use the white covariance (\ref{eq:white}). They need no Gaussian distribution, since the second moment of $u$ determines the variance of $w$.

The Fourier route uses the fact that the covariance (\ref{eq:white}) depends on position through $\mathbf r-\mathbf r'$ alone, so that a spectrum $S(\mathbf k)$ exists. It also accepts correlated noise with this property: $S(\mathbf k)$ replaces $S_0$ inside the integral, as in the cell model.

The image route builds the potential by reflections in the two planes. It uses the delta-function covariance to reduce the variance to $\int K^2\,d^2r$. It does not need the noise strength to be uniform: if $S_0$ depends on position, the variance at $\mathbf r$ becomes $\int K^2(|\mathbf r-\mathbf r'|)\,S_0(\mathbf r')\,d^2r'$.